# Nonparabolic Correction to Ballistic Injection Velocity in a Two-Dimensional Kane Band

## Result

Electrons enter a ballistic transistor channel over the top of the source barrier. Let them occupy one two-dimensional subband with the Kane dispersion

$$E(1+\alpha E)=\varepsilon,\qquad \varepsilon=\frac{k^2}{2m},\qquad k^2=k_x^2+k_y^2 ,$$

where $E$ is measured from the subband edge at the barrier top, $m$ is the mass at that edge and $\alpha\ge 0$ is the nonparabolicity. Atomic units are used in the algebra, and $T$ denotes the thermal energy $k_BT$. If the electrons are nondegenerate, their injection velocity is

$$v=v_0\left[1-\frac54\,\alpha T+O\big((\alpha T)^2\big)\right],\qquad v_0=\sqrt{\frac{2T}{\pi m}} .$$

The comparison with the parabolic value $v_0$ is made at the same $m$ and $T$.

The injection velocity is the flux carried toward the drain divided by the density of the electrons that carry it. With $x$ pointing to the drain,

$$v=\frac{\int_{k_x>0} v_x f\,d^2k}{\int_{k_x>0} f\,d^2k},\qquad v_x=\frac{\partial E}{\partial k_x},\qquad f=e^{(\mu-E)/T}.$$

The source, in equilibrium at chemical potential $\mu$, fills the states with $k_x>0$. Spin and the factor $1/(2\pi)^2$ cancel in the ratio, and so does $e^{\mu/T}$. The nondegenerate velocity therefore does not depend on the gate voltage, as long as $m$ and $\alpha$ do not. Below, $s=\alpha T$.

## First derivation: integrals over energy

The band is isotropic, so the velocity is parallel to $\mathbf k$ and $v_x=(dE/dk)\cos\theta$. The average of $\cos\theta$ over the forward half-plane is

$$\frac1\pi\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta=\frac2\pi .$$

What remains is a radial average,

$$v=\frac2\pi\,\frac{\int_0^\infty (dE/dk)\,e^{-E/T}k\,dk}{\int_0^\infty e^{-E/T}k\,dk}.$$

Differentiating the dispersion gives $(1+2\alpha E)\,dE=k\,dk/m$. In the density, $k\,dk$ becomes $m(1+2\alpha E)\,dE$. In the flux, $(dE/dk)\,k\,dk=k\,dE$: the larger density of states and the smaller speed cancel, apart from the change of $k$ itself. With $k=\sqrt{2mE(1+\alpha E)}$,

$$v=\frac{2}{\pi m}\,\frac{\int_0^\infty\sqrt{2mE(1+\alpha E)}\,e^{-E/T}dE}{\int_0^\infty(1+2\alpha E)\,e^{-E/T}dE}.$$

Put $E=Tx$. The denominator is $T(1+2s)$, because $\int_0^\infty x e^{-x}dx=1$. The numerator is $\sqrt{2m}\,T^{3/2}\int_0^\infty\sqrt{x}\sqrt{1+sx}\,e^{-x}dx$. At $s=0$ the last integral is $\Gamma(3/2)=\sqrt\pi/2$, so

$$v(s=0)=\frac{2}{\pi m}\,\frac{\sqrt{2m}\,T^{3/2}}{T}\,\frac{\sqrt\pi}{2}=\sqrt{\frac{2T}{\pi m}}=v_0 .$$

For general $s$,

$$\frac{v}{v_0}=\frac{N}{1+2s},\qquad N=\frac{2}{\sqrt\pi}\int_0^\infty\sqrt x\,\sqrt{1+sx}\;e^{-x}dx .$$

The weight $(2/\sqrt\pi)\sqrt x\,e^{-x}$ is normalized. Its moments are $\Gamma(5/2)/\Gamma(3/2)=3/2$ for $x$ and $\Gamma(7/2)/\Gamma(3/2)=15/4$ for $x^2$. Since $\sqrt{1+sx}=1+sx/2+\dots$, we have $N=1+3s/4+O(s^2)$, and

$$\frac{v}{v_0}=\left(1+\frac{3s}{4}\right)(1-2s)+O(s^2)=1-\frac{5s}{4}+O(s^2).$$

### Size of the remainder

For $y\ge0$,

$$1+\frac y2-\frac{y^2}{8}\le\sqrt{1+y}\le1+\frac y2 .$$

The upper bound follows by squaring. The lower one follows because the third derivative of $\sqrt{1+y}$ is positive, so the Taylor remainder after the quadratic term is not negative. Averaging with $y=sx$ gives

$$1+\frac{3s}{4}-\frac{15s^2}{32}\le N\le1+\frac{3s}{4}.$$

Because $(1+2s)(1-5s/4)=1+3s/4-5s^2/2$,

$$\frac v{v_0}-\left(1-\frac{5s}4\right)=\frac{N-1-3s/4+5s^2/2}{1+2s}.$$

Inserting the bounds on $N$, with $5/2-15/32=65/32$,

$$\frac{65}{32}\frac{s^2}{1+2s}\le\frac v{v_0}-\left(1-\frac{5s}4\right)\le\frac52\frac{s^2}{1+2s}.$$

The difference is positive for every $s>0$, so the linear law overstates the fall. Direct integration over $k_x$ and $k_y$ gives a fall of 1.23% at $s=0.01$, where the linear law gives 1.25%. At $s=0.10$ the two are 10.8% and 12.5%, and at $s=0.20$ they are 18.9% and 25%.

### Closed form and the opposite limit

Set $1+2\alpha E=\cosh\phi$ and $z=1/(2s)$. Then $\sqrt{E(1+\alpha E)}=\sinh\phi/(2\sqrt\alpha)$, $dE=\sinh\phi\,d\phi/(2\alpha)$ and $E/T=z(\cosh\phi-1)$, so

$$\int_0^\infty\!\sqrt{E(1+\alpha E)}\,e^{-E/T}dE=\frac{e^z}{4\alpha^{3/2}}\int_0^\infty\!\sinh^2\!\phi\;e^{-z\cosh\phi}d\phi=\frac{e^zK_1(z)}{4\alpha^{3/2}z}.$$

The last step is an integration by parts followed by the definition $K_1(z)=\int_0^\infty\cosh\phi\,e^{-z\cosh\phi}d\phi$ of the modified Bessel function. Multiplying by $2/(\sqrt\pi\,T^{3/2})$ gives $N$, and

$$\frac{v}{v_0}=\frac{e^{z}K_1(z)}{\sqrt{\pi s}\,(1+2s)} .$$

When $s\gg1$, $\sqrt{1+sx}\approx\sqrt{sx}$ and $N\approx2\sqrt{s/\pi}$, while the denominator tends to $2s$. Hence $v/v_0\to1/\sqrt{\pi s}$, or

$$v\to\frac2\pi\,\frac1{\sqrt{2m\alpha}} .$$

At high energy the Kane band is linear, $E\approx k/\sqrt{2m\alpha}$, and all electrons there share the speed $1/\sqrt{2m\alpha}$. Only the angular average is left, and the velocity stops growing with temperature. The example below has $s\approx0.03$ and is far from this limit.

### Why the velocity falls

At fixed energy the speed is

$$\frac{dE}{dk}=\sqrt{\frac{2E}{m}}\,\frac{\sqrt{1+\alpha E}}{1+2\alpha E}\approx\sqrt{\frac{2E}{m}}\left(1-\frac{3\alpha E}{2}\right).$$

With the constant density of states of a parabolic band, this slowing changes the mean speed by the fraction

$$-\frac{3s}2\,\frac{\Gamma(5/2)}{\Gamma(3/2)}=-\frac{9s}4 .$$

The density of states is also multiplied by $1+2sx$, which moves population to higher energy, where electrons are faster. The mean of $\sqrt x$ then changes by the fraction

$$2s\left[\frac{\Gamma(5/2)}{\Gamma(3/2)}-1\right]=2s\left(\frac32-1\right)=s ,$$

where the subtracted 1 is the mean of $x$ and comes from the normalization. The sum is $-5s/4$.

## Second derivation: two partition functions

The flux can be integrated over $k_x$ before anything is assumed about the shape of the band. Since $v_x=\partial E/\partial k_x$, the integrand is a total derivative:

$$\int_0^\infty\frac{\partial E}{\partial k_x}e^{-E/T}dk_x=\left[-Te^{-E/T}\right]_{k_x=0}^{\infty}=T\,e^{-E(0,k_y)/T}.$$

The upper limit vanishes because $E$ grows without bound. The flux is thus set by the states with $k_x=0$. The density is half of the full two-dimensional integral, because $E$ is even in $k_x$. Therefore

$$v=2T\,\frac{Z_1}{Z_2},\qquad Z_1=\int_{-\infty}^{\infty}e^{-E(0,k_y)/T}dk_y,\qquad Z_2=\int e^{-E/T}d^2k .$$

For the parabolic band $Z_1=\sqrt{2\pi mT}$ and $Z_2=2\pi mT$, which gives $v=2T/\sqrt{2\pi mT}=v_0$ again.

Now let the band be $E=\varepsilon+\delta E$ with a small change $\delta E$. To first order $e^{-E/T}=e^{-\varepsilon/T}(1-\delta E/T)$, so each partition function changes by the fraction $-\langle\delta E\rangle/T$, and

$$\frac{v}{v_0}-1=\frac{\langle\delta E\rangle_2-\langle\delta E\rangle_1}{T}.$$

Here $\langle\cdot\rangle_2$ is the parabolic thermal average over the plane and $\langle\cdot\rangle_1$ is the one over the line $k_x=0$.

Solving the Kane relation by iteration gives $E=\varepsilon-\alpha\varepsilon^2+O(\alpha^2)$, so $\delta E=-\alpha\varepsilon^2$. On the line, $k_y$ is Gaussian with variance $mT$ and $\langle k_y^4\rangle=3m^2T^2$. Hence

$$\langle\varepsilon^2\rangle_1=\frac{3m^2T^2}{4m^2}=\frac34T^2 .$$

In the plane, $d^2k\propto d\varepsilon$, so $\varepsilon$ has the distribution $e^{-\varepsilon/T}/T$ and $\langle\varepsilon^2\rangle_2=2T^2$. The result is

$$\frac v{v_0}-1=\frac{-2\alpha T^2+\frac34\alpha T^2}{T}=-\frac54\alpha T .$$

The expansion needs a justification, because $\varepsilon-\alpha\varepsilon^2$ turns negative at large $\varepsilon$. The true $E$ does not. At fixed $\varepsilon$, differentiation of the Kane relation gives $\partial E/\partial\alpha=-E^2/(1+2\alpha E)$. Thus $E$ decreases as $\alpha$ grows, and its first two derivatives with respect to $\alpha$ are bounded by polynomials in $\varepsilon$. For all $\alpha$ between zero and some $\alpha_1$, the second derivative of $e^{-E/T}$ is then bounded by a polynomial times the weight at $\alpha_1$. That weight decays as an exponential of $-\sqrt{\varepsilon}$, so the bound is integrable and the error is of order $\alpha^2$.

The two fractions have a direct meaning. At a fixed barrier height, that is at fixed $\mu$ relative to the subband edge, the flux rises by $3s/4$ and the density by $2s$. The current rises while the velocity falls. At fixed forward density, the current falls with the velocity.

## What each derivation assumes

Both derivations take the forward states to be in equilibrium with the source, use Boltzmann statistics and treat one subband.

The first uses isotropy to separate angle from energy. In return it gives the remainder, the closed form and the causes of the fall. Its energy integrals also hold for any occupation $f(E)$, so they extend to Fermi statistics.

The second does not need isotropy. It needs $E$ to be even in $k_x$ and to rise with $|k_x|$, so that $k_x>0$ selects the forward movers. Take $\varepsilon=k_x^2/(2m_x)+k_y^2/(2m_y)$ in the Kane relation. The averages of $\varepsilon^2$ on the line and in the plane are unchanged, so the fraction $5s/4$ survives, while $v_0$ becomes $\sqrt{2T/(\pi m_x)}$. The same formula handles other small changes of the band. For $E(1+\beta E^2)=\varepsilon$, $\delta E=-\beta\varepsilon^3$ with $\langle\varepsilon^3\rangle_1=15T^3/8$ and $\langle\varepsilon^3\rangle_2=6T^3$, so the velocity changes by the fraction $-(33/8)\beta T^2$. The price is that this route, as used here, stops at first order.

## Fixed mass in a quantum well

Confinement changes both parameters. Let the bulk band have mass $m_b$ and nonparabolicity $\alpha_b$, and let hard walls a distance $W$ apart fix the transverse wavenumber at $\pi/W$. The first level obeys $E_1(1+\alpha_bE_1)=\pi^2/(2m_bW^2)$. At in-plane wavenumber $k$ the total energy is $E_1+E$, and subtracting the relation for $E_1$ leaves

$$E(1+2\alpha_bE_1)+\alpha_bE^2=\frac{k^2}{2m_b}.$$

Dividing by $g=1+2\alpha_bE_1$ gives another Kane band, with

$$m=g\,m_b,\qquad\alpha=\alpha_b/g .$$

The factor $5/4$ refers to these subband values. The heavier edge mass lowers $v_0$ as well, and that change is separate.

## A thin channel at 300 K

Take round parameters in the rough regime of an InGaAs channel: $m_b=0.040$ electron masses, $\alpha_b=1.2$ eV$^{-1}$ and $W=10$ nm. The first level is at 0.0853 eV, so $g=1+2(1.2)(0.0853)=1.205$. The subband has $m=0.0482$ and $\alpha=0.996$ eV$^{-1}$. With $T=0.02585$ eV,

$$s=0.996\times0.02585=0.02575,\qquad \frac{5s}4=3.22\% .$$

The parabolic velocity is $2.451\times10^7$ cm/s (0.1120 atomic units). Direct integration for the Kane band gives $2.375\times10^7$ cm/s (0.1086 atomic units), a fall of 3.09%. The remainder, 0.129% of $v_0$, lies between its bounds of 0.128% and 0.158%. At fixed barrier height the flux rises by 1.90% and the density by 5.15%, and $1.0190/1.0515=0.969$ recovers the fall.

Confinement alone, through the edge mass, lowers the parabolic velocity by 8.9% relative to the bulk mass. This is larger than the nonparabolic fall at fixed mass, so a comparison must say which mass it holds fixed.

### Degeneracy

For $\mu$ well below the edge, put $\eta=e^{\mu/T}$ and expand the Fermi function as $\eta e^{-x}-\eta^2e^{-2x}$. In the parabolic band the flux is multiplied by $1-\eta/2^{3/2}$ and the density by $1-\eta/2$. The velocity therefore rises by $0.146\,\eta$: exclusion pushes electrons to faster states. At a forward density of $10^{10}$ cm$^{-2}$, $\mu/T=-3.29$ and $\eta=0.037$, which gives about 0.54%. For the Kane band of this example the coefficient is 0.137 instead of 0.146, and the full Fermi calculation gives 0.50%. At $6.3\times10^{10}$ cm$^{-2}$ this rise cancels the nonparabolic fall, and $v$ equals the nondegenerate parabolic value.

The opposite limit is $T\to0$ at fixed forward density, which fixes the Fermi wavenumber $k_F$. To first order the speed is $(k/m)(1-\alpha k^2/m)$, and

$$\int_0^{k_F}\frac{k^2}{m}\left(1-\frac{\alpha k^2}{m}\right)dk=\frac{k_F^3}{3m}\left(1-\frac{3\alpha k_F^2}{5m}\right).$$

The fall is $\frac65\alpha\varepsilon_F$ with $\varepsilon_F=k_F^2/(2m)$, so the Fermi energy replaces the thermal energy. With two spins in the forward half of the Fermi disc, a forward density $n$ gives $k_F^2=4\pi n$. At $10^{12}$ cm$^{-2}$ this means $\varepsilon_F=0.099$ eV and a first-order fall of about 12% at $T=0$; the full Kane dispersion gives 9.9% there. The Fermi calculation at 300 K, where $\mu/T=3.43$, gives 10.3% relative to a parabolic band of equal density and mass, with $v=3.50\times10^7$ cm/s.

### Transport left out of the model

Tunnelling adds flux below the barrier top. Let the barrier be an inverted parabola that drops by $V_0=0.30$ eV over half of a length $L=50$ nm. Then $\frac12m\omega^2(L/2)^2=V_0$, which gives $\omega=0.039$ eV. The transmission of such a barrier is $1/(1+e^{-2\pi E/\omega})$, with $E$ now the energy of motion along $x$ from the top. With $u=\omega/(2T)$, the thermal flux is multiplied by

$$\int_{-\infty}^{\infty}\frac{e^{-x}dx}{1+e^{-\pi x/u}}=\frac u\pi\int_0^\infty\frac{w^{u/\pi-1}}{1+w}dw=\frac u{\sin u}\qquad(u<\pi),$$

where $w=e^{-\pi x/u}$ and the last integral is the standard one, $\pi/\sin u$. Here $u=0.75$ and the flux rises by about 10%, roughly three times the nonparabolic fall. The formula is for an unbounded parabola; cutting it off at the channel ends changes the rise by less than one percentage point. It also treats the band as parabolic with the edge mass; with the Kane dispersion in the cut-off barrier the rise is about 11%. This barrier is symmetric, as at small drain bias. If the drain side drops by 0.80 eV instead, with the same total length and a single curvature, the barrier is sharper and the flux rises by about 19%, or about 21% with the Kane dispersion. This shape is meant for the region near the barrier top. Continued to the drain end, it gives a field of about $5\times10^5$ V/cm, above the rough bulk breakdown field of InGaAs, $2\times10^5$ V/cm, so it does not describe transport there. The source end of this barrier, at $3.2\times10^5$ V/cm, and both ends of the symmetric one, at $2.4\times10^5$ V/cm, also lie above that value.

Backscattering returns part of the flux. Let $F_+$ and $F_-$ be the forward and backward fluxes, $J=F_+-F_-$ the conserved net flux and $\lambda$ the mean free path, so that $dF_\pm/dx=-J/\lambda$. If nothing returns from beyond a layer of length $l$, then $F_-(0)=Jl/\lambda$ and $F_+(0)=J(1+l/\lambda)$. The reflected fraction is $r=l/(l+\lambda)$. The density $(F_++F_-)/v$ has slope $-2J/(\lambda v)$, so the diffusion coefficient is $\lambda v/2$. By the Einstein relation, a mobility of 5000 cm$^2$/Vs gives $\lambda=109$ nm. The potential drops by $T$ within $l=25\sqrt{0.02585/0.30}=7.3$ nm, and $r=6.3\%$. If the drain injects nothing, which needs a drain bias $V$ many times $T$, the net flux per total density is $v(1-r)/(1+r)$, about 12% below $v$ for the curvature of the symmetric barrier and about 9% below it for the sharper one. At small bias the drain injects the fraction $b=e^{-V/T}$ of the source flux, and the ratio becomes $v(1-r)(1-b)/[(1+r)+(1-r)b]$; with $r=6.3\%$ this is 33% below $v$ at 0.05 V and vanishes at zero bias.

### Reading the numbers for a real device

The mass and nonparabolicity are close to rough values for InGaAs near the composition lattice-matched to InP. The mobility is a plausible order for a thin well, and 50 nm is long for a scaled transistor. Real wells have finite walls, which lower $E_1$. That alone lowers $g$ and moves $\alpha$ toward $\alpha_b$, but the part of the wave inside the walls, where the mass and nonparabolicity differ, also changes $\alpha$ and is left out here. As an estimate, take walls 0.5 eV high with mass 0.075 and nonparabolicity 0.6 eV$^{-1}$, and match $\psi$ and $\psi'/[m(1+\alpha E)]$ at the walls, with $m$, $\alpha$ and $E$ referred to the local band edge. This lowers $E_1$ to about 0.052 eV and makes the velocity fall about 3.4% instead of 3.1%. The matching rule matters: with the edge masses alone $E_1$ is 0.044 eV and the fall 3.4%, and with $m(1+2\alpha E)$ they are 0.062 eV and 3.2%. With $\alpha=1.2$ eV$^{-1}$ at unchanged edge mass the fall would be 3.7%. A cubic term with $\beta=\alpha^2$, chosen for size only, would lower the velocity by a further 0.25% of $v_0$. At 400 K with the same subband parameters the fall is 4.1%. With hard walls and Boltzmann statistics, the second subband lies 0.196 eV higher and holds 0.07% of the density of the first. With the finite walls just described, the gap is about 0.13 eV and the share about 0.7%; at a forward density of $10^{12}$ cm$^{-2}$ the second subband then holds about 5.5% of the electrons, and one subband is no longer a close description. Across the three matching rules the gap ranges from 0.12 to 0.14 eV, the Boltzmann share from 0.5% to 1.2% and the share at $10^{12}$ cm$^{-2}$ from 4% to 8%. In the Boltzmann limit, injection from a drain at 0.5 V is reduced to a fraction $4\times10^{-9}$ of that from the source. Nondegeneracy fails clearly when the channel is well filled: at $10^{12}$ cm$^{-2}$ the fall in the hard-wall, one-subband model is about 10%, not 3%. Well below threshold the statistics are suitable, but in this example tunnelling and backscattering each outweigh the band correction. The fraction $5\alpha T/4$ is the band's own contribution to the velocity, not a prediction of the total current. The numerical output lists most of the values used here.

## Values computed for the example and the checks

```
FIRST-ORDER COEFFICIENTS OF s, FROM THE DEFINITION
velocity -1.25000; flux 0.75000; density 2.00000
slower states -2.2500; density-of-states weight 1.0000
extra cubic term, coefficient of beta (kT)^2: -4.1250
FALL OF VELOCITY IN PERCENT: s, direct integral, first order
  0.01  1.230  1.250
  0.05  5.780  6.250
  0.10  10.753  12.500
  0.20  18.884  25.000
EXAMPLE INPUTS (round, rough InGaAs regime)
temperature 300 K; well width 10 nm
bulk mass 0.040 m_e; bulk alpha 1.20 1/eV
barrier length 50 nm; barrier drop 0.30 eV
mobility 5000 cm2/Vs; drain bias 0.50 V
EXAMPLE RESULTS
kT 0.02585 eV; first level 0.0853 eV
subband mass 0.04819 m_e; subband alpha 0.9961 1/eV
s = alpha kT: 0.02575
parabolic velocity 2.4509 1e7 cm/s = 0.11203 a.u.
Kane velocity 2.3752 1e7 cm/s = 0.10857 a.u.
fall, direct integral 3.090 %; first order 3.219 %
remainder 0.1293 % of parabolic velocity
remainder bounds 0.1281 and 0.1577 %
fixed barrier: flux +1.902 %, density +5.150 %
relative shift, 120 to 180 nodes per axis: 2.3e-14
velocity change from confinement mass alone -8.89 %
NEGLECTED EFFECTS
degeneracy at 1e+10 cm^-2: velocity +0.503 %, mu/kT -3.29
density where degeneracy cancels the fall 6.33e+10 cm^-2
on-state 1e+12 cm^-2: mu/kT 3.43
  Kane velocity 3.504 1e7 cm/s; fall at equal density 10.30 %
second subband: gap 0.1959 eV, relative density 0.0702 %
cubic term with beta = alpha^2: velocity -0.253 %
fall if alpha kept its bulk value 3.692 %
tunnelling: barrier quantum 0.0390 eV, flux +10.13 %
mean free path 108.8 nm; kT layer 7.34 nm
backscattered fraction 6.32 %
drain injection, exp(-eV/kT): 4.0e-09
fall at 400 K: 4.065 %
```
